# The Hall Factor for Acoustic-Phonon and Ionised-Impurity Scattering: verification in Python

```python
"""
Result under test: for a nondegenerate isotropic parabolic band in a weak
magnetic field, R_H = r_H/(n q) with r_H = <tau^2>/<tau>^2, where <.> is the
average over x = E/kT with weight x^(3/2) exp(-x).
  acoustic phonons, tau ~ x^(-1/2):                     r_H = 3 pi/8
  ionised impurities, constant log, tau ~ x^(3/2):      r_H = 315 pi/512
Symbols: tau relaxation time, q charge, m mass, n density, B magnetic field,
S = q B/m, beta = mobility * B, eta = Fermi level/kT above the band edge.
The example is lightly doped n-type silicon with rough typical parameters.
Outside the valley section its transport is that of an isotropic band with the
conductivity mass. Electron-electron (e-e) collisions are left out throughout.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, expit

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e


# ---------- energy averages on a logarithmic grid ----------
def energy_grid(step=0.01):
    return np.exp(np.arange(-30.0, 5.0, step))


def average(values, x, eta=None):
    """Mean with weight x^(3/2)(-df0/dx); the extra x is dx = x d(ln x)."""
    occupation_slope = np.exp(-x) if eta is None else expit(eta - x) * expit(x - eta)
    weight = x**2.5 * occupation_slope
    return np.sum(weight * values) / np.sum(weight)


def weak_hall_factor(tau_of_x, eta=None, step=0.01):
    x = energy_grid(step)
    tau = tau_of_x(x)
    return average(tau**2, x, eta) / average(tau, x, eta)**2


def field_hall_factor(tau_of_x, beta):
    """Hall factor at finite beta = mobility*B from the full conductivity tensor."""
    x = energy_grid()
    tau = tau_of_x(x)
    S = beta / average(tau, x)
    s_xx = average(tau / (1 + (S * tau)**2), x)
    s_xy = average(S * tau**2 / (1 + (S * tau)**2), x)
    return s_xy / (S * (s_xx**2 + s_xy**2))


def tau_acoustic(x):
    return x**-0.5


def tau_impurity(x):
    return x**1.5


# ---------- exact values from the Gamma functions ----------
def gamma_hall(s):
    return sp.simplify(sp.gamma(sp.Rational(5, 2) + 2 * s) * sp.gamma(sp.Rational(5, 2))
                       / sp.gamma(sp.Rational(5, 2) + s)**2)


exact_ac = gamma_hall(sp.Rational(-1, 2))
exact_im = gamma_hall(sp.Rational(3, 2))
assert sp.simplify(exact_ac - 3 * sp.pi / 8) == 0
assert sp.simplify(exact_im - 315 * sp.pi / 512) == 0
r_ac, r_im = float(exact_ac), float(exact_im)
assert abs(weak_hall_factor(tau_acoustic) - r_ac) < 1e-9
assert abs(weak_hall_factor(tau_impurity) - r_im) < 1e-9


# ---------- Boltzmann equation with an explicit collision matrix ----------
def angular_problem(kernel, n_theta, n_phi):
    """Directions, weights (sum 1), collision matrix and d/dphi on the sphere."""
    c, wc = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    C, P = np.meshgrid(c, phi, indexing="ij")
    sine = np.sqrt(1 - C**2)
    direction = np.stack([sine * np.cos(P), sine * np.sin(P), C], -1).reshape(-1, 3)
    weight = np.repeat(wc / 2, n_phi) / n_phi
    K = kernel(np.clip(direction @ direction.T, -1, 1))
    collision = np.diag(K @ weight) - K * weight[None, :]
    diff = np.arange(n_phi)[:, None] - np.arange(n_phi)[None, :]
    d_phi = np.zeros((n_phi, n_phi))
    off = diff != 0
    d_phi[off] = 0.5 * (-1.0)**diff[off] / np.tan(diff[off] * np.pi / n_phi)
    return direction, weight, collision, np.kron(np.eye(n_theta), d_phi)


def angular_response(problem, rate, S):
    """Mean of n_x*g and n_y*g when the electric force points along x."""
    direction, weight, collision, d_phi = problem
    # the added projector removes the freedom of a constant, which carries no current
    matrix = rate * collision - S * d_phi + np.tile(weight, (len(weight), 1))
    g = np.linalg.solve(matrix, direction[:, 0])
    return weight @ (direction[:, 0] * g), weight @ (direction[:, 1] * g)


def boltzmann_hall(kernel, rate_power, n_theta, n_phi, n_energy, S=1e-5):
    """Hall factor in units q = m = kT = 1, density counted from f0 itself."""
    problem = angular_problem(kernel, n_theta, n_phi)
    node, wn = np.polynomial.legendre.leggauss(n_energy)
    root = 4.5 * (node + 1)
    x = root**2
    population = np.sqrt(x) * np.exp(-x) * 2 * root * 4.5 * wn
    resp = np.array([angular_response(problem, xi**rate_power, S) for xi in x])
    s_xx, s_yx = (population * 2 * x) @ resp / population.sum()
    return -s_yx / (S * (s_xx**2 + s_yx**2))


def isotropic_kernel(c):
    return np.ones_like(c)


def coulomb_kernel(c):
    return 1 / (1 - c + 0.5)**2     # fixed angular cutoff = constant logarithm


# one energy, S*tau about 0.74: the matrix solution against the transport rate
transport_rate = quad(lambda c: 0.5 * (1 - c) * coulomb_kernel(c), -1, 1)[0]
tau_one, S_one = 1 / transport_rate, 0.3
gx, gy = angular_response(angular_problem(coulomb_kernel, 16, 24), 1.0, S_one)
denominator = 1 + (S_one * tau_one)**2
assert abs(3 * gx - tau_one / denominator) < 1e-6
assert abs(3 * gy + S_one * tau_one**2 / denominator) < 1e-6

bte_ac = boltzmann_hall(isotropic_kernel, 0.5, 16, 24, 48)
bte_im = boltzmann_hall(coulomb_kernel, -1.5, 16, 24, 48)
bte_ac_coarse = boltzmann_hall(isotropic_kernel, 0.5, 10, 16, 32)
bte_im_coarse = boltzmann_hall(coulomb_kernel, -1.5, 10, 16, 32)
assert abs(bte_ac - r_ac) < 1e-5
assert abs(bte_im - r_im) < 1e-5


# ---------- approach to the weak-field limit ----------
def quadratic_coefficient(s):
    """c2 in r_H(beta) = r_H(0) (1 - c2 beta^2 + ...), from moments of x^s."""
    m1, m2, m3, m4 = [gamma(2.5 + j * s) / gamma(2.5) for j in (1, 2, 3, 4)]
    return -(2 * m3 / m1 - (m2 / m1)**2 - m4 / m2) / m1**2


c2_ac, c2_im = quadratic_coefficient(-0.5), quadratic_coefficient(1.5)
c3_ac = 27 * np.pi**2 / 32
assert abs(c2_ac - 9 * np.pi**2 / 64) < 1e-12
small = 0.002
measured_ac = (1 - field_hall_factor(tau_acoustic, small) / r_ac) / small**2
assert abs(measured_ac - (c2_ac - c3_ac * small)) < 2e-3   # cubic part is 0.017
measured_im = (1 - field_hall_factor(tau_impurity, 1e-3) / r_im) / 1e-6
assert abs(measured_im / c2_im - 1) < 1e-3

# ---------- silicon example, rough typical parameters ----------
T, n, mobility, B = 300.0, 1e21, 0.14, 0.5          # K, m^-3, m^2/Vs, T
thickness, width, current = 10e-6, 100e-6, 10e-6    # m, m, A
m_l, m_t, eps_r, sound = 0.92, 0.19, 11.7, 9.0e3    # m0, m0, -, m/s
kT = kB * T
m_c = 3 / (1 / m_l + 2 / m_t)
mass = m_c * m0
beta = mobility * B
mean_tau = mobility * mass / e
v_th = np.sqrt(2 * kT / mass)
hall_voltage = r_ac * current * B / (n * e * thickness)
r_field = field_hall_factor(tau_acoustic, beta)
drive_field = current / (thickness * width) / (n * e * mobility)

# Hall voltage again, from the SI conductivity tensor at the actual field
xg = energy_grid()
tau_si = mean_tau * tau_acoustic(xg) / average(tau_acoustic(xg), xg)
S_si = e * B / mass
sig_xx = n * e**2 / mass * average(tau_si / (1 + (S_si * tau_si)**2), xg)
sig_xy = n * e**2 / mass * average(S_si * tau_si**2 / (1 + (S_si * tau_si)**2), xg)
resistivity = np.linalg.inv(np.array([[sig_xx, sig_xy], [-sig_xy, sig_xx]]))
voltage_full = resistivity[1, 0] * current / (thickness * width) * width
assert abs(voltage_full / hall_voltage - 1) < 0.01

# ---------- ellipsoidal valleys, tau taken to depend on energy alone ----------
K = m_l / m_t
valley_factor = 3 * K * (K + 2) / (2 * K + 1)**2


def valley_hall(step, field=1e-5):
    x = energy_grid(step)
    tau = tau_acoustic(x)
    magnetic = np.array([[0, field, 0], [-field, 0, 0], [0, 0, 0.0]])
    total = np.zeros(2)
    for axis in range(3):
        masses = np.full(3, m_t)
        masses[axis] = m_l
        matrices = np.diag(masses)[None] / tau[:, None, None] - magnetic
        force = np.zeros((len(x), 3, 1))
        force[:, 0, 0] = 1
        drift = np.linalg.solve(matrices, force)[:, :, 0]
        total += np.array([average(drift[:, 0], x), average(drift[:, 1], x)]) / 3
    return -total[1] / (field * (total[0]**2 + total[1]**2))


r_valley = valley_hall(0.02)
valley_shift = abs(r_valley - valley_hall(0.04))
assert abs(r_valley - r_ac * valley_factor) < 1e-6

# ---------- degeneracy ----------
m_d = (m_l * m_t**2)**(1 / 3)
N_c = 6 * 2 * (m_d * m0 * kT / (2 * np.pi * hbar**2))**1.5


def reduced_level(density):
    def excess(eta):
        filled = np.sum(xg**1.5 * expit(eta - xg)) * 0.01 * 2 / np.sqrt(np.pi)
        return np.log(N_c * filled / density)
    return brentq(excess, -30, 30)


eta_low, eta_high = reduced_level(n), reduced_level(1e25)
r_low = weak_hall_factor(tau_acoustic, eta_low)
r_high = weak_hall_factor(tau_acoustic, eta_high)
metal_excess = weak_hall_factor(tau_acoustic, 50.0) - 1
assert abs(metal_excess / (np.pi**2 / (12 * 50.0**2)) - 1) < 0.05

# ---------- ionised impurities: screened Born rate, one impurity per carrier ----------
# The Born approximation is only marginal here. The omitted e-e collisions are as strong
# as the impurity scattering: they cut the impurity-limited mobility to about 0.58 of its
# value and the constant-logarithm impurity r_H from 1.93 to about 1.20.
eps = eps_r * const.epsilon_0
qs2 = e**2 * n / (eps * kT)
born = (mass * e**2 / (2 * np.pi * eps * hbar**2))**2


def log_bracket(x):
    b = 8 * mass * kT * x / (hbar**2 * qs2)
    return np.log1p(b) - b / (1 + b)


def tau_screened(x):
    k = np.sqrt(2 * mass * kT * x) / hbar
    return 1 / (n * (hbar * k / mass) * 2 * np.pi * born * log_bracket(x) / (4 * k**4))


for x_test in (0.3, 1.0, 3.0):
    k = np.sqrt(2 * mass * kT * x_test) / hbar
    a = qs2 / (2 * k**2)
    # y = 1 - cos(theta) = exp(t); lengths scaled by k
    integral = quad(lambda t: np.exp(2 * t) / (2 * np.exp(t) + 2 * a)**2,
                    -35, np.log(2), limit=300, epsabs=1e-12)[0]
    rate = n * hbar * k / mass * 2 * np.pi * born * integral / k**4
    assert abs(rate * tau_screened(x_test) - 1) < 1e-7

mobility_imp = e * average(tau_screened(xg), xg) / mass
r_running = weak_hall_factor(tau_screened)
slope_imp = np.log(tau_screened(3.03) / tau_screened(2.97)) / np.log(3.03 / 2.97)
tau_scale = mean_tau / average(tau_acoustic(xg), xg)
r_mixed = weak_hall_factor(lambda x: 1 / (np.sqrt(x) / tau_scale + 1 / tau_screened(x)))

# ---------- general mixture with constant logarithm ----------
unit = gamma(4.0) / gamma(2.0)      # impurity weight per unit mobility ratio


def mixed_hall(mobility_ratio):
    """Hall factor against the ratio of lattice to impurity mobility."""
    return weak_hall_factor(lambda x: 1 / (np.sqrt(x) + unit * mobility_ratio * x**-1.5),
                            step=0.02)


ratios = np.logspace(-8, 5, 521)
mixture = np.array([mixed_hall(p) for p in ratios])
lowest = np.argmin(mixture)
assert 0 < lowest < len(ratios) - 1 and 1 < mixture[lowest] < r_ac
assert abs(mixture[0] - r_ac) < 1e-3
assert abs(mixture[-1] - r_im) < 1e-3

# slow carriers make the first drop go as the 3/4 power of the mobility ratio
drop_coefficient = 7 * np.sqrt(2) * np.pi / 8 * unit**0.75 / gamma(1.5)
tiny = 1e-12
measured_drop = (1 - mixed_hall(tiny) / r_ac) / tiny**0.75
assert abs(measured_drop / drop_coefficient - 1) < 0.03   # next terms are about 1 %


# ---------- acoustic rate with real phonon energies and Bose factors ----------
def inelastic_ratio(x, u):
    """Momentum-loss rate over its elastic equipartition value; u = sound/v_th."""
    k = np.sqrt(x)

    def absorb(q):
        return q**3 * (q / 2 - u) / k**3 / np.expm1(2 * u * q)

    def emit(q):
        return q**3 * (q / 2 + u) / k**3 * (1 / np.expm1(2 * u * q) + 1)

    total = quad(absorb, 0, 2 * (k + u))[0] + quad(emit, 0, 2 * (k - u))[0]
    return total / (2 * k / u)


u_si = sound / v_th
assert abs(inelastic_ratio(1.0, 1e-3) - 1) < 1e-3
ratio_kT = inelastic_ratio(1.0, u_si)
slope_ac = -0.5 - np.log(inelastic_ratio(2.0, u_si) / inelastic_ratio(0.5, u_si)) / np.log(4)
assert abs(slope_ac + 0.5) < 0.05


# ---------- intervalley phonons, round relative couplings ----------
phonon_meV = 60.0
y = phonon_meV * 1e-3 * e / kT


def tau_intervalley(coupling):
    bose = 1 / np.expm1(y)
    return lambda x: 1 / (np.sqrt(x) + coupling * (bose * np.sqrt(x + y)
                          + (bose + 1) * np.sqrt(np.maximum(x - y, 0))))


r_iv = {c: weak_hall_factor(tau_intervalley(c), step=0.002) for c in (1, 3)}
iv_shift = max(abs(r_iv[c] - weak_hall_factor(tau_intervalley(c), step=0.004)) for c in r_iv)
assert iv_shift < 1e-3

# ---------- printed numbers ----------
print(f"acoustic r_H = {exact_ac} = {r_ac:.6f}")
print(f"impurity r_H = {exact_im} = {r_im:.6f}")
print(f"Boltzmann matrix, acoustic r_H: {bte_ac:.6f}")
print(f"Boltzmann matrix, impurity r_H: {bte_im:.6f}")
print(f"mesh shifts, acoustic and impurity: {abs(bte_ac-bte_ac_coarse):.1e}, {abs(bte_im-bte_im_coarse):.1e}")
print(f"beta^2 coefficients, acoustic and impurity: {c2_ac:.4f}, {c2_im:.4f}")
print(f"|beta|^3 coefficient, acoustic: {c3_ac:.4f}")
print(f"silicon inputs: T = {T:.0f} K, n = {n*1e-6:.1e} cm^-3")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs, B = {B} T")
print(f"thickness {thickness*1e6:.0f} um, width {width*1e6:.0f} um, current {current*1e6:.0f} uA")
print(f"m_l = {m_l} m0, m_t = {m_t} m0, eps_r = {eps_r}, sound = {sound/1e3:.1f} km/s")
print(f"conductivity mass = {m_c:.4f} m0")
print(f"mean relaxation time = {mean_tau*1e12:.4f} ps")
print(f"beta = mobility*B = {beta:.4f}")
print(f"driving field = {drive_field/100:.2f} V/cm")
print(f"Hall voltage if r_H = 1: {hall_voltage/r_ac*1e3:.3f} mV")
print(f"Hall voltage, acoustic, weak field: {hall_voltage*1e3:.3f} mV")
print(f"Hall voltage, acoustic, actual field: {voltage_full*1e3:.3f} mV")
print(f"apparent density n/r_H, acoustic: {n/r_ac*1e-6:.3e} cm^-3")
print(f"apparent density n/r_H, impurity limit without e-e collisions: {n/r_im*1e-6:.3e} cm^-3")
print(f"Hall mobility, acoustic: {mobility*r_ac*1e4:.0f} cm2/Vs")
print(f"finite-field r_H: {r_field:.5f}, change {100*(r_field/r_ac-1):.2f} %")
print(f"mass ratio K = {K:.3f}, valley factor = {valley_factor:.4f}")
print(f"r_H with ellipsoidal valleys, tau of energy alone: {r_valley:.4f}, grid shift {valley_shift:.1e}")
print(f"apparent density with valleys: {n/r_valley*1e-6:.3e} cm^-3")
print(f"Fermi level/kT at n: {eta_low:.2f}, r_H change {1e6*(r_low/r_ac-1):.2f} ppm")
print(f"Fermi level/kT at 1e19 cm^-3: {eta_high:.2f}, acoustic r_H {r_high:.4f}")
print(f"acoustic r_H - 1 at Fermi level 50 kT: {metal_excess:.2e}")
print(f"screening length = {1e9/np.sqrt(qs2):.1f} nm")
print(f"log bracket at E = kT, 3kT, 6kT: {log_bracket(1.0):.3f}, {log_bracket(3.0):.3f}, {log_bracket(6.0):.3f}")
print(f"exponent of impurity tau at 3kT: {slope_imp:.3f}")
print(f"impurity r_H with running logarithm, no e-e collisions: {r_running:.4f}")
print(f"impurity-limited mobility, no e-e collisions: {mobility_imp*1e4:.3e} cm2/Vs")
print(f"mobility ratio lattice/impurity at n: {mobility/mobility_imp:.2e}")
print(f"r_H, acoustic plus impurities at n: {r_mixed:.4f}")
print(f"relative drop / (mobility ratio)^(3/4): formula {drop_coefficient:.3f}, measured {measured_drop:.3f}")
print(f"lowest mixed r_H: {mixture[lowest]:.4f} at mobility ratio lattice/impurity {ratios[lowest]:.2f}")
print(f"largest phonon energy at E = kT for the conductivity mass: {4*u_si*(1+u_si):.3f} kT")
print(f"inelastic/elastic acoustic rate at kT: {ratio_kT:.4f}")
print(f"exponent of acoustic tau, 0.5 to 2 kT: {slope_ac:.4f}")
print(f"intervalley phonon energy: {phonon_meV:.0f} meV = {y:.3f} kT")
print(f"r_H with intervalley coupling 1 and 3: {r_iv[1]:.4f}, {r_iv[3]:.4f}")
print(f"intervalley grid shift: {iv_shift:.1e}")
print("no test failed")
```

Output:

```
acoustic r_H = 3*pi/8 = 1.178097
impurity r_H = 315*pi/512 = 1.932816
Boltzmann matrix, acoustic r_H: 1.178097
Boltzmann matrix, impurity r_H: 1.932816
mesh shifts, acoustic and impurity: 1.7e-12, 1.1e-13
beta^2 coefficients, acoustic and impurity: 1.3879, 5.1164
|beta|^3 coefficient, acoustic: 8.3275
silicon inputs: T = 300 K, n = 1.0e+15 cm^-3
mobility = 1400 cm2/Vs, B = 0.5 T
thickness 10 um, width 100 um, current 10 uA
m_l = 0.92 m0, m_t = 0.19 m0, eps_r = 11.7, sound = 9.0 km/s
conductivity mass = 0.2583 m0
mean relaxation time = 0.2056 ps
beta = mobility*B = 0.0700
driving field = 4.46 V/cm
Hall voltage if r_H = 1: 3.121 mV
Hall voltage, acoustic, weak field: 3.677 mV
Hall voltage, acoustic, actual field: 3.659 mV
apparent density n/r_H, acoustic: 8.488e+14 cm^-3
apparent density n/r_H, impurity limit without e-e collisions: 5.174e+14 cm^-3
Hall mobility, acoustic: 1649 cm2/Vs
finite-field r_H: 1.17248, change -0.48 %
mass ratio K = 4.842, valley factor = 0.8707
r_H with ellipsoidal valleys, tau of energy alone: 1.0257, grid shift 0.0e+00
apparent density with valleys: 9.749e+14 cm^-3
Fermi level/kT at n: -10.22, r_H change -2.21 ppm
Fermi level/kT at 1e19 cm^-3: -0.88, acoustic r_H 1.1550
acoustic r_H - 1 at Fermi level 50 kT: 3.29e-04
screening length = 129.3 nm
log bracket at E = kT, 3kT, 6kT: 8.369, 9.468, 10.161
exponent of impurity tau at 3kT: 1.394
impurity r_H with running logarithm, no e-e collisions: 1.7975
impurity-limited mobility, no e-e collisions: 4.795e+05 cm2/Vs
mobility ratio lattice/impurity at n: 2.92e-03
r_H, acoustic plus impurities at n: 1.1249
relative drop / (mobility ratio)^(3/4): formula 16.817, measured 16.621
lowest mixed r_H: 1.0293 at mobility ratio lattice/impurity 0.11
largest phonon energy at E = kT for the conductivity mass: 0.201 kT
inelastic/elastic acoustic rate at kT: 0.9929
exponent of acoustic tau, 0.5 to 2 kT: -0.4972
intervalley phonon energy: 60 meV = 2.321 kT
r_H with intervalley coupling 1 and 3: 1.2561, 1.3294
intervalley grid shift: 1.5e-05
no test failed
```
